# Energy velocity equals group velocity in a spatially dispersive crystal

A wave packet in a transparent crystal moves with the group velocity $\partial\omega/\partial\mathbf k$. Its energy moves with the ratio of energy flux to energy density. The derivation below shows that the two velocities agree, provided that the flux contains a material term whenever the permittivity depends on the wavevector. The energy balance of a packet fixes the flux and the density. A variation of Maxwell's equations then links them to the slope of the dispersion relation.

## 1. Premises and conventions

SI units are used. Plane waves vary as $e^{i(\mathbf k\cdot\mathbf r-\omega t)}$, with $\mathbf k$ and $\omega$ real and $\omega>0$. Repeated indices are summed. The premises are:

1. The medium is homogeneous, linear and nonmagnetic, so $\mathbf B=\mu_0\mathbf H$. There are no external charges or currents.
2. The whole response of the medium is contained in $D_i=\varepsilon_0\,\varepsilon_{ij}(\mathbf k,\omega)E_j$.
3. The matrix $\varepsilon_{ij}$ is Hermitian for real $\mathbf k$ and $\omega$ near the working point, $\varepsilon_{ij}^*=\varepsilon_{ji}$, and differentiable there.
4. The wave belongs to a nondegenerate branch $\omega(\mathbf k)$, along which the frequency and the field amplitudes are differentiable.

Since $\mathbf k$ and $\omega$ are real, differentiating premise 3 shows that $\partial\varepsilon_{ij}/\partial\omega$ and $\partial\varepsilon_{ij}/\partial k_l$ are Hermitian too. Quadratic forms such as $E_i^*(\partial\varepsilon_{ij}/\partial k_l)E_j$ are therefore real.

## 2. Flux and density from the energy balance

### The balance before averaging

Let script letters denote the real fields. The curl equations are

$$\nabla\times\boldsymbol{\mathcal E}=-\mu_0\,\partial_t\boldsymbol{\mathcal H},\qquad \nabla\times\boldsymbol{\mathcal H}=\partial_t\boldsymbol{\mathcal D}.$$

Inserting them into $\nabla\cdot(\boldsymbol{\mathcal E}\times\boldsymbol{\mathcal H})=\boldsymbol{\mathcal H}\cdot\nabla\times\boldsymbol{\mathcal E}-\boldsymbol{\mathcal E}\cdot\nabla\times\boldsymbol{\mathcal H}$ gives

$$\nabla\cdot(\boldsymbol{\mathcal E}\times\boldsymbol{\mathcal H})+\mu_0\boldsymbol{\mathcal H}\cdot\partial_t\boldsymbol{\mathcal H}+\boldsymbol{\mathcal E}\cdot\partial_t\boldsymbol{\mathcal D}=0. \tag{1}$$

### The packet and its average

Take a packet with a slowly varying amplitude,

$$\boldsymbol{\mathcal E}=\mathrm{Re}\left[\mathbf E(\mathbf r,t)\,e^{i(\mathbf k\cdot\mathbf r-\omega t+\varphi)}\right],$$

and write $\boldsymbol{\mathcal H}$ in the same way. First derivatives of the amplitudes are kept, and higher ones are dropped. Angle brackets denote the average over the carrier phase $\varphi$ from 0 to $2\pi$. For two quantities with complex amplitudes $a$ and $b$, the part of the product that contains $e^{\pm2i\varphi}$ averages to zero, which leaves $\tfrac12\mathrm{Re}(a^*b)$. For a plane wave of constant amplitude this equals the average over one period.

### The electric work term

One Fourier component of the amplitude, $e^{i(\mathbf q\cdot\mathbf r-\sigma t)}$, shifts the wavevector to $\mathbf k+\mathbf q$ and the frequency to $\omega+\sigma$. For this component, taking $\partial_t\boldsymbol{\mathcal D}$ multiplies the electric amplitude by

$$-i\varepsilon_0(\omega+\sigma)\,\varepsilon_{ij}(\mathbf k+\mathbf q,\omega+\sigma)
= -i\varepsilon_0\left[\omega\varepsilon_{ij}+\sigma\frac{\partial(\omega\varepsilon_{ij})}{\partial\omega}+q_l\,\omega\frac{\partial\varepsilon_{ij}}{\partial k_l}\right]$$

to first order in $\sigma$ and $\mathbf q$. On the amplitude, $\sigma$ acts as $i\partial_t$ and $q_l$ acts as $-i\partial_l$. Summing over Fourier components gives the amplitude of $\partial_t\mathcal D_i$:

$$-i\omega\varepsilon_0\varepsilon_{ij}E_j+\varepsilon_0\frac{\partial(\omega\varepsilon_{ij})}{\partial\omega}\,\partial_tE_j-\varepsilon_0\omega\frac{\partial\varepsilon_{ij}}{\partial k_l}\,\partial_lE_j. \tag{2}$$

Multiply (2) by $\tfrac12E_i^*$ and take the real part. The first term drops out, because $E_i^*\varepsilon_{ij}E_j$ is real and its prefactor is imaginary. For the other two, any constant Hermitian matrix $A_{ij}$ obeys

$$\tfrac12\mathrm{Re}(E_i^*A_{ij}\,\partial E_j)=\tfrac14\,\partial(E_i^*A_{ij}E_j),$$

where $\partial$ is a derivative in time or space. This holds because the two terms of the product rule on the right are complex conjugates of each other. Hence

$$\langle\boldsymbol{\mathcal E}\cdot\partial_t\boldsymbol{\mathcal D}\rangle=
\partial_t\left[\frac{\varepsilon_0}{4}\frac{\partial(\omega\varepsilon_{ij})}{\partial\omega}E_i^*E_j\right]
-\partial_l\left[\frac{\varepsilon_0\omega}{4}\frac{\partial\varepsilon_{ij}}{\partial k_l}E_i^*E_j\right].$$

### The result of the balance

The magnetic term in (1) averages to $\partial_t(\mu_0|\mathbf H|^2/4)$ by the same rule. The averaged balance is then the conservation law $\partial_tW+\nabla\cdot\mathbf S=0$, with

$$W=\frac14\left[\mu_0|\mathbf H|^2+\varepsilon_0\frac{\partial(\omega\varepsilon_{ij})}{\partial\omega}E_i^*E_j\right], \tag{3}$$

$$\mathbf S=\underbrace{\tfrac12\mathrm{Re}(\mathbf E\times\mathbf H^*)}_{\mathbf P}\;\underbrace{-\,\frac{\varepsilon_0\omega}{4}\frac{\partial\varepsilon_{ij}}{\partial\mathbf k}E_i^*E_j}_{\mathbf Q}. \tag{4}$$

Here $W$ is the Brillouin energy density, $\mathbf P$ is the Poynting flux and $\mathbf Q$ is the material flux. A balance law determines a flux up to a divergence-free vector. The convention adopted here is that (4) is the flux, with nothing added. The energy velocity is defined as $\mathbf v_E=\mathbf S/W$, for $W\neq0$.

## 3. Varying the plane-wave equations

For a plane wave of constant amplitude the curl equations become

$$\mathbf k\times\mathbf E=\omega\mu_0\mathbf H,\qquad \mathbf k\times\mathbf H=-\omega\varepsilon_0\,\varepsilon\mathbf E, \tag{5}$$

where $\varepsilon\mathbf E$ is the vector with components $\varepsilon_{ij}E_j$. Move along the branch by a small real $\delta\mathbf k$. The frequency changes by $\delta\omega=(\partial\omega/\partial\mathbf k)\cdot\delta\mathbf k$, and the amplitudes change by $\delta\mathbf E$ and $\delta\mathbf H$. Equations (5) hold at both points, so their first-order changes satisfy

$$\delta\mathbf k\times\mathbf E+\mathbf k\times\delta\mathbf E=\mu_0\,\delta\omega\,\mathbf H+\omega\mu_0\,\delta\mathbf H, \tag{6}$$

$$\delta\mathbf k\times\mathbf H+\mathbf k\times\delta\mathbf H=-\varepsilon_0\,\delta(\omega\varepsilon)\mathbf E-\omega\varepsilon_0\,\varepsilon\,\delta\mathbf E. \tag{7}$$

Take the dot product of (6) with $\mathbf H^*$ and of (7) with $\mathbf E^*$, and subtract the second from the first.

**Terms with $\delta\mathbf k$.** Cyclic permutation of the triple products gives

$$\mathbf H^*\cdot(\delta\mathbf k\times\mathbf E)-\mathbf E^*\cdot(\delta\mathbf k\times\mathbf H)
=\delta\mathbf k\cdot(\mathbf E\times\mathbf H^*+\mathbf E^*\times\mathbf H)
=2\,\delta\mathbf k\cdot\mathrm{Re}(\mathbf E\times\mathbf H^*).$$

**Terms with $\delta\mathbf E$.** On the left,

$$\mathbf H^*\cdot(\mathbf k\times\delta\mathbf E)=-(\mathbf k\times\mathbf H^*)\cdot\delta\mathbf E=\omega\varepsilon_0(\varepsilon\mathbf E)^*\cdot\delta\mathbf E=\omega\varepsilon_0\,\mathbf E^*\cdot\varepsilon\,\delta\mathbf E.$$

The second step uses the complex conjugate of (5), and the last step uses Hermiticity. The subtraction puts the same expression on the right, so the two cancel.

**Terms with $\delta\mathbf H$.** On the left,

$$-\mathbf E^*\cdot(\mathbf k\times\delta\mathbf H)=(\mathbf k\times\mathbf E^*)\cdot\delta\mathbf H=\omega\mu_0\,\mathbf H^*\cdot\delta\mathbf H.$$

This also cancels against its partner on the right. The unknown amplitude changes have now gone, and what remains is

$$2\,\delta\mathbf k\cdot\mathrm{Re}(\mathbf E\times\mathbf H^*)=\mu_0|\mathbf H|^2\,\delta\omega+\varepsilon_0\,\mathbf E^*\cdot\delta(\omega\varepsilon)\,\mathbf E. \tag{8}$$

The permittivity changes through both of its arguments:

$$\delta(\omega\varepsilon_{ij})=\frac{\partial(\omega\varepsilon_{ij})}{\partial\omega}\,\delta\omega+\omega\frac{\partial\varepsilon_{ij}}{\partial\mathbf k}\cdot\delta\mathbf k.$$

Insert this into (8), move the $\delta\mathbf k$ term to the left and divide by 4. By (3) and (4) the result is

$$\mathbf S\cdot\delta\mathbf k=W\,\delta\omega .$$

Since $\delta\mathbf k$ may point in any direction and $W\neq0$,

$$\boxed{\;\frac{\partial\omega}{\partial\mathbf k}=\frac{\mathbf S}{W}=\mathbf v_E\;} \tag{9}$$

If $\varepsilon_{ij}$ does not depend on $\mathbf k$, then $\mathbf Q=0$ and the energy follows the Poynting vector. If it does, $\mathbf P/W$ differs from the group velocity by $\mathbf Q/W$.

## 4. Longitudinal waves and flux against $\mathbf k$

Consider a model uniaxial crystal with its optic axis along $z$. Its permittivity matrix is diagonal, with $\varepsilon_y=\varepsilon_x$ and

$$\varepsilon_a(\mathbf k,\omega)=1+\frac{F_a\Omega^2}{\Omega^2+\beta k^2-\omega^2},\qquad a=x,z. \tag{10}$$

The parameters are a resonance frequency $\Omega$, strengths $F_a>0$ and a real coefficient $\beta$. The coefficient $\beta$ lets the resonance shift with wavevector. The matrix is real and diagonal, hence Hermitian.

Let $\mathbf k$ and $\mathbf E$ both point along $z$. Then $\mathbf k\times\mathbf E=0$, so $\mathbf H=0$ by (5). The second equation of (5) requires $\varepsilon_z=0$, which gives

$$\omega^2=\Omega^2(1+F_z)+\beta k^2 .$$

The Poynting flux $\mathbf P$ vanishes, and the material term $\mathbf Q$ carries the whole energy flux. At $\varepsilon_z=0$ the denominator in (10) equals $-F_z\Omega^2$, so

$$\mathbf Q=\frac{\varepsilon_0\omega\beta\,\mathbf k}{2F_z\Omega^2}|\mathbf E|^2,\qquad W=\frac{\varepsilon_0\omega^2}{2F_z\Omega^2}|\mathbf E|^2,\qquad \frac{\mathbf Q}{W}=\frac{\beta\,\mathbf k}{\omega}.$$

Differentiating $\omega^2$ with respect to $\mathbf k$ gives the same velocity, as (9) demands. The density $W$ is positive. For $\beta<0$, and $k$ small enough that $\omega^2>0$, the energy therefore flows against $\mathbf k$.

## 5. The extraordinary wave in closed form

Now let $\mathbf k=k(\sin\theta,0,\cos\theta)$ in the same model, with $\mathbf E$ in the $xz$ plane and $\mathbf H=(0,H,0)$, $H$ real. Define the pure numbers

$$n=\frac{ck}{\omega},\qquad \eta=\frac{\Omega}{\omega},\qquad b=\frac{\beta}{c^2},\qquad r=\eta^2+bn^2-1,$$

so that $\varepsilon_a=1+F_a\eta^2/r$. The second equation of (5) gives the scaled fields $e_a=\varepsilon_0cE_a/H$:

$$e_x=\frac{n\cos\theta}{\varepsilon_x},\qquad e_z=-\frac{n\sin\theta}{\varepsilon_z}.$$

The first equation of (5) then gives the dispersion relation

$$n^2\left(\frac{\cos^2\theta}{\varepsilon_x}+\frac{\sin^2\theta}{\varepsilon_z}\right)=1. \tag{11}$$

For $\beta>0$ and $\Omega>\omega$, $r$ grows with $n$ and both $\varepsilon_a$ fall while staying above 1. The left side of (11) therefore rises steadily from zero without bound, and (11) has one positive root.

Next, evaluate (3) and (4) in units of $\mu_0H^2/2$ and $\mu_0cH^2/2$. Define

$$A=\frac{\eta^2}{r^2}\left(F_xe_x^2+F_ze_z^2\right).$$

- **Poynting flux.** The cross product gives $(-e_z,0,e_x)=n(\sin\theta/\varepsilon_z,\,0,\,\cos\theta/\varepsilon_x)$.
- **Material flux.** From (10), $\partial\varepsilon_a/\partial\mathbf k=-2\beta\mathbf k\,F_a\Omega^2/(\omega^4r^2)$. The scaled flux is $bnA(\sin\theta,0,\cos\theta)$.
- **Density.** From (10), $\partial(\omega\varepsilon_a)/\partial\omega=\varepsilon_a+2F_a\eta^2/r^2$. By (11), $\varepsilon_xe_x^2+\varepsilon_ze_z^2=1$. The scaled density is therefore $\tfrac12(1+1)+A=1+A$.

The velocity components follow as flux divided by density:

$$\frac{v_x}{c}=\frac{n\sin\theta\,(1/\varepsilon_z+bA)}{1+A},\qquad \frac{v_z}{c}=\frac{n\cos\theta\,(1/\varepsilon_x+bA)}{1+A}. \tag{12}$$

## 6. Numerical illustration: extraordinary ray in a model nitride wafer

Apply (12) to a model of a uniaxial wurtzite nitride wafer. The light has a vacuum wavelength of 589 nm, and $\mathbf k$ lies at $\theta=$ 45° to the optic axis. The material parameters are assumed: $\hbar\Omega=$ 8 eV, $F_x=$ 4.0, $F_z=$ 4.2 and $\beta=$ 1.0 × 10¹² m²/s².

**Step 1: scaled parameters.** With $\omega=2\pi c/\lambda$, where $\lambda$ is the vacuum wavelength, $\eta=$ 3.800 and $b=$ 1.11 × 10⁻⁵.

**Step 2: wavevector.** The root of (11) is $n=$ 2.3244. At this root $\varepsilon_x=$ 5.298 and $\varepsilon_z=$ 5.512.

**Step 3: velocity.** The density correction is $A=$ 0.0606. The table compares (12) with implicit differentiation of the dispersion relation $k_z^2/\varepsilon_x+k_x^2/\varepsilon_z=\omega^2/c^2$, in which $\varepsilon_x$ and $\varepsilon_z$ keep their dependence on $\mathbf k$ and $\omega$.

| Component | $S/(Wc)$ from (12) | $(\partial\omega/\partial k)/c$ |
|---|---|---|
| $x$ | 0.281126 | 0.281126 |
| $z$ | 0.292529 | 0.292529 |

**Step 4: ray.** The energy travels at 0.4057 $c$, at an angle of 43.86° to the optic axis. The ray is tilted from $\mathbf k$ towards the axis by $\rho=$ 1.14°. The ratio of material flux to Poynting flux is $|\mathbf Q|/|\mathbf P|=$ 3.64 × 10⁻⁶.

**Step 5: beam shift.** Let the wafer be 0.4 mm thick, with its faces cut normal to $\mathbf k$. A beam at normal incidence, polarised in the $xz$ plane, has no tangential wavevector. Continuity of the tangential fields keeps it so inside, and $\mathbf k$ stays normal to the faces. The energy crosses the wafer at the angle $\rho$ to the normal, so the beam centre leaves the model wafer displaced sideways by the thickness times $\tan\rho$, which is **7.95 µm**.